# Two-level truncation of a double well in Coulomb and dipole gauges: test program

```python
# Two-level truncation of a double-well dipole coupled to one cavity mode (hbar = m = 1).
# Matter: Hm = p^2/2 - beta x^2/2 + x^4/4, levels E_n, w_nk = E_n - E_k.  Mode frequency w.
# Coulomb gauge: HC = (p - lam X)^2/2 + V + w a'a,  X = a + a'   (a' = creation operator)
# Dipole gauge : HD = Hm + w a'a + w lam x Y + w lam^2 x^2,  Y = i(a' - a)
# eta = lam |x_10|, D = lam^2/2, f = 2 w_10 x_10^2, P = projector on matter levels 0, 1.
# Result under test: p_nk = i w_nk x_nk, and at order lam^2 the truncation errors
# (E_truncated - E_exact) of state |k,N>, with B = (N+1)/(w_nk+w) + N/(w_nk-w), n >= 2, are
#   P HC P : lam^2 sum x_nk^2 w_nk^2 B  ->  D (1 -+ f)(2N+1) for w << w_nk (TRK sum rule)
#   P HD P : lam^2 sum x_nk^2 w^2 B
#   Rabi variant of HD with (PxP)^2 : -lam^2 sum x_nk^2 (w - w^2 B)
# Model names: C = P HC P, D = P HD P, R = Rabi variant. Energy unit e0 = hbar^2/(m l^2), length l.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq


def matter_grid(beta, nlev=40):
    dx = 0.05
    xg = dx * np.arange(-140, 141)
    d = np.subtract.outer(np.arange(xg.size), np.arange(xg.size))
    safe = np.where(d == 0, 1, d)
    sgn = np.where(d % 2 == 0, 1.0, -1.0)
    kin = np.where(d == 0, np.pi**2 / 6, sgn / safe**2) / dx**2
    der = np.where(d == 0, 0.0, sgn / safe) / dx
    E, U = eigh(kin + np.diag(-beta * xg**2 / 2 + xg**4 / 4), subset_by_index=[0, nlev - 1])
    return dict(E=E - E[0], x=U.T @ (xg[:, None] * U), x2=U.T @ (xg[:, None]**2 * U),
                p=-1j * (U.T @ der @ U))


def matter_oscillator(beta, nb=140, w0=3.0):
    b = np.diag(np.sqrt(np.arange(1.0, nb + 6)), 1)
    x = (b + b.T) / np.sqrt(2 * w0)
    q = np.sqrt(w0 / 2) * (b.T - b)          # p = i q
    xx = x @ x
    H = (-q @ q / 2 - beta * xx / 2 + xx @ xx / 4)[:nb, :nb]
    E, U = eigh(H)
    return E - E[0], 1j * (U.T @ q[:nb, :nb] @ U)


def photon(N):
    # operators in the Fock basis with phases i^n, which makes both Hamiltonians real
    a = np.diag(np.sqrt(np.arange(1.0, N + 2)), 1)
    X, Y = a + a.T, 1j * (a.T - a)
    s = np.array([1, 1j, -1, -1j])[np.arange(N) % 4]
    rot = lambda M: s.conj()[:, None] * M[:N, :N] * s[None, :]
    Xr, Yr, X2r = rot(X), rot(Y), rot(X @ X)
    assert abs(Xr.real).max() == 0 and abs(Yr.imag).max() == 0 and abs(X2r.imag).max() == 0
    return Xr.imag, Yr.real, X2r.real


def hamiltonian(m, kind, nm, N, w, eta):
    lam = eta / abs(m['x'][1, 0])
    Xi, Y, X2 = photon(N)
    H = np.diag(np.add.outer(m['E'][:nm], w * np.arange(N)).ravel())
    if kind == 'C':   # -lam p X, with p and X both purely imaginary
        return H + lam * np.kron(m['p'][:nm, :nm].imag, Xi) + lam**2 / 2 * np.kron(np.eye(nm), X2)
    x = m['x'][:nm, :nm]
    sq = m['x2'][:nm, :nm] if kind == 'D' else x @ x
    return H + w * lam * np.kron(x, Y) + w * lam**2 * np.kron(sq, np.eye(N))


def levels(m, kind, nm, N, w, eta, k):
    return eigh(hamiltonian(m, kind, nm, N, w, eta), eigvals_only=True, subset_by_index=[0, k - 1])


def error_formula(m, k, N, w):      # per lam^2, order C, D, R
    wn, xs = m['E'][2:] - m['E'][k], m['x'][2:, k]**2
    B = (N + 1) / (wn + w) + N / (wn - w)
    return np.array([np.sum(xs * wn**2 * B), np.sum(xs * w**2 * B), -np.sum(xs * (w - w**2 * B))])


def error_numeric(m, w, k, h):      # per lam^2, diagonalization extrapolated to eta -> 0
    out = []
    for eta in (h, h / 2):
        ex = levels(m, 'D', 14, 12, w, eta, k)
        out.append(np.array([levels(m, c, 2, 12, w, eta, k) - ex for c in 'CDR'])
                   * m['x'][1, 0]**2 / eta**2)
    return (4 * out[1] - out[0]) / 3


def spectra(m, w, eta, nm=10, N=50):
    r = {c: levels(m, c, 2, 120, w, eta, 4) for c in 'CDR'}
    r['X'] = levels(m, 'D', nm, N, w, eta, 4)
    return r


def max_err(r, c, w):               # largest error of the three lowest excitation energies / w
    return np.max(np.abs((r[c][1:] - r[c][0]) - (r['X'][1:] - r['X'][0]))) / w


# per-level second-order shift is the same in both gauges
sW, sw, sN = sp.symbols('W w N')
sB = (sN + 1) / (sW + sw) + sN / (sW - sw)
assert sp.simplify((2 * sN + 1) * sW - sW**2 * sB - (sw - sw**2 * sB)) == 0

beta = 3.0
m = matter_grid(beta)
E, x, p = m['E'], m['x'], m['p']
w10, x10 = E[1], abs(x[1, 0])
f = 2 * w10 * x10**2
w = w10
Eo, po = matter_oscillator(beta)
wnk = np.subtract.outer(E[:10], E[:10])
assert np.max(np.abs(Eo[:10] - E[:10])) < 1e-8
assert np.max(np.abs(np.abs(po[:10, :10]) - np.abs(wnk * x[:10, :10]))) < 1e-7
assert np.max(np.abs(p[:10, :10] - 1j * wnk * x[:10, :10])) < 1e-8
rem = [2 * np.sum((E[2:] - E[k]) * x[2:, k]**2) for k in (0, 1)]
assert abs(rem[0] - (1 - f)) < 1e-8 and abs(rem[1] - (1 + f)) < 1e-8
assert abs(po[3, 0]) > abs(po[1, 0]) and abs(x[3, 0]) < x10 and abs(po[9, 0]) < abs(po[3, 0])
print(f"beta = {beta:.1f}; minima at +-{np.sqrt(beta):.4f} l; barrier {beta**2/4:.4f} e0")
print(f"w10 = {w10:.6f}, w21 = {E[2]-E[1]:.5f}, w30 = {E[3]:.5f} e0")
print(f"w21/w10 = {(E[2]-E[1])/w10:.3f}, w30/w10 = {E[3]/w10:.3f}")
for n in (1, 3, 5, 7, 9):
    print(f"n={n}: w_n0 = {E[n]:.5f} e0, |x_n0| = {abs(x[n,0]):.6f} l, |p_n0| = {abs(po[n,0]):.6f} hbar/l")
print(f"|x21| = {abs(x[2,1]):.5f} l, |p21| = {abs(po[2,1]):.5f} hbar/l")
print(f"<x^2>_00 = {m['x2'][0,0]:.5f}, <x^2>_11 = {m['x2'][1,1]:.5f}, x10^2 = {x10**2:.5f} l^2")
print(f"f = {f:.5f}; TRK remainder n>=2: k=0 {rem[0]:.5f}, k=1 {rem[1]:.5f}")
print(f"D/(eta^2 w) at w = w10: {1/(2*x10**2*w):.4f}")

# gauge invariance of the untruncated problem, and convergence of the reference
gauge = np.max(np.abs(levels(m, 'C', 30, 40, w, 1.0, 6) - levels(m, 'D', 16, 50, w, 1.0, 6))) / w
assert gauge < 1e-6
assert np.max(np.abs(levels(m, 'D', 10, 50, w, 1.5, 4) - levels(m, 'D', 16, 70, w, 1.5, 4))) < 1e-5 * w
print(f"full HC vs full HD, eta=1, six levels: max difference {gauge:.1e} w")

# weight of the exact ground state outside P
eta_s = 0.01
for c, num in (('C', E[2:]), ('D', w)):
    v = eigh(hamiltonian(m, c, 30, 8, w, eta_s), subset_by_index=[0, 0])[1][:, 0]
    weight = np.sum(v.reshape(30, 8)[2:]**2) / eta_s**2
    pred = np.sum((num * x[2:, 0] / (E[2:] + w))**2) / x10**2
    assert abs(weight / pred - 1) < 1e-2      # relative corrections are O(10 eta^2)
    print(f"ground-state weight outside P / eta^2, gauge {c}: {weight:.4e} (formula {pred:.4e})")

# second-order errors: detuned case state by state
wd = 0.6 * w10
num = error_numeric(m, wd, 5, 0.02)
for i, (k, N) in enumerate([(0, 0), (0, 1), (1, 0), (0, 2), (1, 1)]):
    assert np.max(np.abs(num[:, i] / error_formula(m, k, N, wd) - 1)) < 2e-3
    wmin = E[3] if k == 0 else E[2] - E[1]
    assert 0 < num[1, i] <= (wd / wmin)**2 * num[0, i] * (1 + 2e-3)
    trk = 0.5 * (1 - f if k == 0 else 1 + f) * (2 * N + 1)
    assert abs(num[0, i] / trk - 1) < wd / (wmin - wd)
# resonant case: ground state and doublet sum
num = error_numeric(m, w, 3, 0.02)
e00, e10, e01 = (error_formula(m, k, N, w) for k, N in ((0, 0), (1, 0), (0, 1)))
assert np.max(np.abs(num[:, 0] / e00 - 1)) < 2e-3
assert np.max(np.abs((num[:, 1] + num[:, 2]) / (e10 + e01) - 1)) < 2e-3
sc = 1 / (x10**2 * w)
print("second-order errors at w = w10, unit eta^2 w, order C, D, R:")
for lab, e in (("|0,0>", e00), ("|1,0>", e10), ("|0,1>", e01), ("|0,0> diagonalized", num[:, 0])):
    print(f"  {lab}: {e[0]*sc:.5f}  {e[1]*sc:.6f}  {e[2]*sc:.6f}")
print(f"  TRK limit of C: |0,0> {0.5*(1-f)*sc:.5f}, |1,0> {0.5*(1+f)*sc:.5f}")
print(f"  ratio C/D |0,0>: {e00[0]/e00[1]:.1f}; (w30/w)^2 = {(E[3]/w)**2:.1f}")
print(f"  ratio C/D |1,0>: {e10[0]/e10[1]:.1f}; (w21/w)^2 = {((E[2]-E[1])/w)**2:.1f}")

# reversal for a mode above the dominant discarded level
wh = 3 * E[3]
numh = error_numeric(m, wh, 1, 0.01)[:, 0]
assert np.max(np.abs(numh / error_formula(m, 0, 0, wh) - 1)) < 2e-3
assert numh[0] < numh[1]
print(f"reversal: w = 3 w30 = {wh:.4f} e0, ground-state error ratio C/D = {numh[0]/numh[1]:.4f}")

# Bogoliubov form of model C, and the cos/sin Coulomb model against model R
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
Nf = 120
a = np.diag(np.sqrt(np.arange(1.0, Nf)), 1)
Xf, nf = a + a.T, np.diag(np.arange(float(Nf)))
xv, Xv = eigh(Xf)
for eta in (0.3, 1.0, 1.5):
    D = eta**2 / (2 * x10**2)
    wt = np.sqrt(w**2 + 4 * D * w)
    gt = eta * w10 * np.sqrt(w / wt)
    Hb = np.kron(np.eye(2), wt * nf) + np.kron(w10 / 2 * sz, np.eye(Nf)) + gt * np.kron(sy, Xf)
    Eb = np.linalg.eigvalsh(Hb)[:4] + (wt - w) / 2 + w10 / 2
    assert np.max(np.abs(Eb - levels(m, 'C', 2, Nf, w, eta, 4))) < 1e-7 * w
    assert 4 * gt**2 / (wt * w10) < f
    cs, sn = (Xv * np.cos(2 * eta * xv)) @ Xv.T, (Xv * np.sin(2 * eta * xv)) @ Xv.T
    Hf = np.kron(np.eye(2), w * nf) + w10 / 2 * (np.kron(sz, cs) + np.kron(sy, sn))
    Ef = np.linalg.eigvalsh(Hf)[:4] + w10 / 2
    assert np.max(np.abs(Ef - levels(m, 'R', 2, Nf, w, eta, 4))) < 1e-7 * w
    print(f"eta={eta}: D/w = {D/w:.4f}, w~/w = {wt/w:.4f}, 4g~^2/(w~ w10) = {4*gt**2/(wt*w10):.4f}")

# full spectra on resonance
print("lowest gap / w (exact, C, D, R) | max error of 3 excitations / w (C, D, R):")
for eta in (0.1, 0.3, 0.5, 1.0, 1.5):
    r = spectra(m, w, eta)
    gaps = [(r[c][1] - r[c][0]) / w for c in 'XCDR']
    errs = [max_err(r, c, w) for c in 'CDR']
    assert r['C'][0] > r['X'][0] and r['D'][0] > r['X'][0]
    assert errs[0] > 10 * errs[1] and errs[0] > 10 * errs[2]
    print(f"  eta={eta}: " + " ".join(f"{g:.5f}" for g in gaps) + " | " + " ".join(f"{e:.5f}" for e in errs))
assert gaps[0] < 0.1 and gaps[1] > 0.5

# first eta at which each truncation errs by 1% of w
grid = np.concatenate(([0.005], np.arange(0.05, 3.01, 0.05)))
cross, prev = {}, grid[0]
r0 = spectra(m, w, prev)
assert all(max_err(r0, c, w) < 0.01 for c in 'CDR')
for eta in grid[1:]:
    r = spectra(m, w, eta)
    for c in 'CDR':
        if c not in cross and max_err(r, c, w) > 0.01:
            cross[c] = brentq(lambda t: max_err(spectra(m, w, t), c, w) - 0.01, prev, eta, xtol=1e-4)
    prev = eta
    if len(cross) == 3:
        break
assert len(cross) == 3 and cross['C'] < cross['R'] and cross['C'] < cross['D']
print("eta at 1% error: " + ", ".join(f"{c} {cross[c]:.3f}" for c in 'CDR'))

# deeper wells: Coulomb truncation gets worse, dipole truncation better
print("scan at w = w10: f, w21/w10, ratio C/D |0,0>, max error/w at eta=0.5 (C, D, R):")
trend = []
for b in (2.0, 3.0, 4.0):
    mb = matter_grid(b)
    wb = mb['E'][1]
    fb = 2 * wb * mb['x'][1, 0]**2
    eb = error_formula(mb, 0, 0, wb)
    r = spectra(mb, wb, 0.5, nm=14, N=40)
    er = [max_err(r, c, wb) for c in 'CDR']
    trend.append((fb, er[0], er[1]))
    assert er[0] > er[1]
    print(f"  beta={b}: {fb:.4f} {(mb['E'][2]-wb)/wb:.2f} {eb[0]/eb[1]:.4g} "
          + " ".join(f"{e:.5f}" for e in er))
assert trend[0][0] > trend[1][0] > trend[2][0]
assert trend[0][1] < trend[1][1] < trend[2][1]
assert trend[0][2] > trend[1][2] > trend[2][2]
print("every check passed")
```

Output:

```
beta = 3.0; minima at +-1.7321 l; barrier 2.2500 e0
w10 = 0.083875, w21 = 1.45992, w30 = 2.39077 e0
w21/w10 = 17.406, w30/w10 = 28.504
n=1: w_n0 = 0.08388 e0, |x_n0| = 1.492245 l, |p_n0| = 0.125162 hbar/l
n=3: w_n0 = 2.39077 e0, |x_n0| = 0.355536 l, |p_n0| = 0.850005 hbar/l
n=5: w_n0 = 5.18214 e0, |x_n0| = 0.045745 l, |p_n0| = 0.237056 hbar/l
n=7: w_n0 = 8.57732 e0, |x_n0| = 0.004506 l, |p_n0| = 0.038650 hbar/l
n=9: w_n0 = 12.45875 e0, |x_n0| = 0.000379 l, |p_n0| = 0.004720 hbar/l
|x21| = 0.64096 l, |p21| = 0.93576 hbar/l
<x^2>_00 = 2.35531, <x^2>_11 = 2.66131, x10^2 = 2.22679 l^2
f = 0.37355; TRK remainder n>=2: k=0 0.62645, k=1 1.37355
D/(eta^2 w) at w = w10: 2.6771
full HC vs full HD, eta=1, six levels: max difference 3.4e-13 w
ground-state weight outside P / eta^2, gauge C: 5.3900e-02 (formula 5.3902e-02)
ground-state weight outside P / eta^2, gauge D: 6.5509e-05 (formula 6.5451e-05)
second-order errors at w = w10, unit eta^2 w, order C, D, R:
  |0,0>: 1.62128  0.001939  -0.055776
  |1,0>: 3.49218  0.010262  -0.184869
  |0,1>: 4.97940  0.005958  -0.051757
  |0,0> diagonalized: 1.62128  0.001939  -0.055776
  TRK limit of C: |0,0> 1.67705, |1,0> 3.67705
  ratio C/D |0,0>: 836.1; (w30/w)^2 = 812.5
  ratio C/D |1,0>: 340.3; (w21/w)^2 = 303.0
reversal: w = 3 w30 = 7.1723 e0, ground-state error ratio C/D = 0.1164
eta=0.3: D/w = 0.2409, w~/w = 1.4013, 4g~^2/(w~ w10) = 0.1833
eta=1.0: D/w = 2.6771, w~/w = 3.4217, 4g~^2/(w~ w10) = 0.3416
eta=1.5: D/w = 6.0234, w~/w = 5.0093, 4g~^2/(w~ w10) = 0.3587
lowest gap / w (exact, C, D, R) | max error of 3 excitations / w (C, D, R):
  eta=0.1: 0.90071 0.92647 0.90077 0.90011 | 0.08060 0.00017 0.00065
  eta=0.3: 0.70776 0.89541 0.70799 0.70284 | 0.63388 0.00126 0.00642
  eta=0.5: 0.52528 0.91243 0.52536 0.51327 | 1.27781 0.00277 0.01979
  eta=1.0: 0.15976 0.94737 0.15726 0.13777 | 3.00959 0.01022 0.02854
  eta=1.5: 0.01788 0.96351 0.01630 0.01188 | 4.91392 0.03180 0.05453
eta at 1% error: C 0.035, D 0.993, R 0.368
scan at w = w10: f, w21/w10, ratio C/D |0,0>, max error/w at eta=0.5 (C, D, R):
  beta=2.0: 0.8117 3.42 64.58 0.64443 0.03729 0.07467
  beta=3.0: 0.3735 17.41 836.1 1.27781 0.00277 0.01979
  beta=4.0: 0.0660 220.40 6.788e+04 3.54238 0.00011 0.00212
every check passed
```
